# The Oxygen-Oxygen Weight in X-ray Scattering from Amorphous HfO2: verification in Python

```python
"""Faber-Ziman X-ray weights of amorphous HfO2.

Result under test: S(Q) = sum_{i<=j} w_ij S_ij(Q), with
w_ij = (2 - delta_ij) c_i c_j f_i f_j / (sum_i c_i f_i)^2.
For f = atomic number and HfO2 composition, w_OO = 4/121 (3.3 percent).
c: atomic fraction; f: scattering weight in electrons; Q: wave vector;
S_ij: Faber-Ziman partial structure factor, computed here from pair sums.
The disordered packing is a test structure, not a model of the real oxide.
Free-atom form factors: spherical nonrelativistic exchange-only LDA.
"""
from fractions import Fraction
import numpy as np
from scipy.constants import physical_constants, N_A
from scipy.linalg import eigh_tridiagonal
from pyscf import gto, dft
from pyscf.data import elements

BOHR = physical_constants["Bohr radius"][0] * 1e10   # angstrom
Z_HF, Z_O = elements.charge("Hf"), elements.charge("O")


def fz_weights(f_hf, f_o, oxygen_per_hf=2):
    """Weights (Hf-Hf, Hf-O, O-O) from amplitudes per formula unit."""
    a, b = f_hf, oxygen_per_hf * f_o
    total = (a + b) ** 2
    return a * a / total, 2 * a * b / total, b * b / total


# ---------- disordered periodic packing ----------
rng = np.random.default_rng(7)
n_hf, n_o = 64, 128
n_atoms = n_hf + n_o
number_density = 0.08                                # atoms / angstrom^3
box = (n_atoms / number_density) ** (1 / 3)
is_hf = np.arange(n_atoms) < n_hf
contact = np.where(is_hf[:, None] & is_hf[None, :], 3.2,
                   np.where(is_hf[:, None] | is_hf[None, :], 2.0, 2.5))
pos = rng.random((n_atoms, 3)) * box


def separations(points):
    d = points[:, None, :] - points[None, :, :]
    d -= box * np.round(d / box)
    r = np.sqrt((d ** 2).sum(axis=2))
    np.fill_diagonal(r, np.inf)
    return d, r


for _ in range(400):
    d, r = separations(pos)
    overlap = np.clip(contact - r, 0, None)
    pos += 0.1 * ((overlap / r)[:, :, None] * d).sum(axis=1)
pos += rng.normal(0, 0.08, pos.shape)                # thermal-like spread


def partials(qvecs):
    """Faber-Ziman partials from explicit sums over distinct pairs."""
    hf, ox = pos[:n_hf], pos[n_hf:]
    ih, jh = np.triu_indices(n_hf, 1)
    io, jo = np.triu_indices(n_o, 1)
    groups = [(hf[ih] - hf[jh], 2, n_hf * n_hf),
              ((hf[:, None] - ox[None, :]).reshape(-1, 3), 1, n_hf * n_o),
              (ox[io] - ox[jo], 2, n_o * n_o)]
    out = np.empty((len(qvecs), 3))
    for start in range(0, len(qvecs), 100):
        q = qvecs[start:start + 100]
        for k, (diff, mult, pairs) in enumerate(groups):
            s = np.cos(diff @ q.T).sum(axis=0)
            out[start:start + 100, k] = 1 + mult * n_atoms * s / pairs
    return out


def total_from_amplitude(qvecs):
    f = np.where(is_hf, Z_HF, Z_O).astype(float)
    amplitude = np.exp(1j * (qvecs @ pos.T)) @ f
    intensity = np.abs(amplitude) ** 2 / n_atoms
    return (intensity - np.mean(f ** 2) + f.mean() ** 2) / f.mean() ** 2


dq = 2 * np.pi / box
side = np.arange(-10, 11)
grid = np.array(np.meshgrid(side, side, side)).reshape(3, -1).T
half = ((grid[:, 0] > 0) | ((grid[:, 0] == 0) & (grid[:, 1] > 0))
        | ((grid[:, 0] == 0) & (grid[:, 1] == 0) & (grid[:, 2] > 0)))
qvecs = grid[half] * dq
qabs = np.linalg.norm(qvecs, axis=1)
keep = qabs < 4.5
qvecs, qabs = qvecs[keep], qabs[keep]
s_part, s_total = partials(qvecs), total_from_amplitude(qvecs)
w_solved = np.linalg.lstsq(s_part, s_total, rcond=None)[0]
w_exact = fz_weights(Fraction(Z_HF), Fraction(Z_O))
w = np.array([float(x) for x in w_exact])
assert w_exact[2] == Fraction(4, 121)
assert np.allclose(w_solved, w, atol=1e-8)

direction = rng.normal(size=(2000, 3))
direction /= np.linalg.norm(direction, axis=1)[:, None]
q_high = np.round(40 * direction / dq) * dq
s_high = partials(q_high).mean(axis=0)
# sampling noise of the Hf-Hf mean is about 0.07
assert np.all(np.abs(s_high - 1) < 0.3)

edges = np.arange(1.0, 4.6, 0.5)
binned = []
for lo, hi in zip(edges[:-1], edges[1:]):
    m = (qabs >= lo) & (qabs < hi)
    binned.append((lo, hi, s_total[m].mean(), s_part[m, 2].mean()))
shares = np.array([w[2] * b[3] / b[2] for b in binned])
assert np.ptp(shares) > 0.01                         # share is not constant

# ---------- free-atom form factors, atomic units ----------
n_grid, r_max, r_scale = 1500, 25.0, 1e-3
step = np.log(1 + r_max / r_scale) / (n_grid + 1)
r_full = r_scale * np.expm1(step * np.arange(n_grid + 2))
h = np.diff(r_full)
mass = (h[:-1] + h[1:]) / 2
rad = r_full[1:-1]
kin_diag = 0.5 * (1 / h[:-1] + 1 / h[1:]) / mass
kin_off = -0.5 / (h[1:-1] * np.sqrt(mass[:-1] * mass[1:]))


def shell_charge(potential, occupations):
    """Electrons at each radial point; occupations[l] lists the shells."""
    q = np.zeros(n_grid)
    for l, occ in enumerate(occupations):
        diag = kin_diag + l * (l + 1) / (2 * rad ** 2) + potential
        _, vec = eigh_tridiagonal(diag, kin_off, select="i",
                                  select_range=(0, len(occ) - 1))
        q += (vec ** 2) @ np.array(occ, float)
    return q


def free_atom(z, occupations):
    v = -(1 + (z - 1) / (1 + 1.1 * z ** (1 / 3) * rad) ** 2) / rad
    for _ in range(300):
        q = shell_charge(v, occupations)
        outer = np.cumsum((q / rad)[::-1])[::-1] - q / rad
        hartree = np.cumsum(q) / rad + outer
        rho = q / (4 * np.pi * rad ** 2 * mass)
        v_new = -z / rad + hartree - np.cbrt(3 * rho / np.pi)
        if np.max(np.abs(rad * (v_new - v))) < 1e-4:
            return q
        v = v + 0.3 * (v_new - v)
    raise AssertionError("atomic self-consistency not reached")


def form_factor(q_shell, k):
    return float(q_shell @ np.sinc(k * rad / np.pi))


one_s = shell_charge(-Z_HF / rad, [[1]])
for k in (0.5 * Z_HF, 1.0 * Z_HF, 2.0 * Z_HF):
    exact = 1 / (1 + (k / (2 * Z_HF)) ** 2) ** 2
    assert abs(form_factor(one_s, k) - exact) < 1e-3

neon = free_atom(10, [[2, 2], [6]])
mol = gto.M(atom="Ne 0 0 0", basis="aug-cc-pvtz", verbose=0)
mf = dft.RKS(mol)
mf.xc = "slater,"
mf.kernel()
assert mf.converged
rho_g = mf._numint.get_rho(mol, mf.make_rdm1(), mf.grids)
r_g = np.linalg.norm(mf.grids.coords, axis=1)
neon_error = 0.0
for k in (1.0, 2.0, 4.0):
    ref = np.sum(mf.grids.weights * rho_g * np.sinc(k * r_g / np.pi))
    neon_error = max(neon_error, abs(form_factor(neon, k) - ref))
assert neon_error < 0.03                            # Gaussian-basis error

oxygen = free_atom(Z_O, [[2, 2], [4]])
hafnium = free_atom(Z_HF, [[2] * 6, [6] * 4, [10, 10, 2], [14]])
table = []
for q in (0.0, 1.0, 2.0, 4.0, 8.0, 12.0, 16.0):
    fh, fo = form_factor(hafnium, q * BOHR), form_factor(oxygen, q * BOHR)
    table.append((q, fh, fo, fz_weights(fh, fo)[2]))
assert abs(table[0][3] - w[2]) < 1e-8
assert all(row[3] < w[2] for row in table[1:])
f4 = table[3]
w4_shift = fz_weights(f4[1] - 1, f4[2])[2] - f4[3]

# ---------- output ----------
print(f"Atomic numbers: Hf {Z_HF}, O {Z_O}")
print(f"Mean scattering weight: {(Z_HF + 2 * Z_O) / 3:.4f} electrons/atom")
for name, frac, sol in zip(("Hf-Hf", "Hf-O", "O-O"), w_exact, w_solved):
    print(f"Weight {name}: {frac} = {100 * float(frac):.3f} %; "
          f"recovered from amplitudes {100 * sol:.3f} %")
print(f"O-O share of ordered pairs, large sample: {100 * 4 / 9:.2f} %")
print(f"Change in S for 0.3 change in S_OO: {0.3 * w[2]:.4f}")
molar = elements.MASSES[Z_HF] + 2 * elements.MASSES[Z_O]
print(f"Packing: {n_hf} Hf, {n_o} O, box edge {box:.3f} angstrom")
print(f"Number density: {number_density:.3f} atoms/angstrom^3")
print(f"Mass density: {number_density / 3 * molar * 1e24 / N_A:.2f} g/cm^3")
print(f"Number of Q vectors in the weight test: {len(qvecs)}")
print(f"Largest weight error: {np.max(np.abs(w_solved - w)):.1e}")
print("Mean partials near Q = 40 1/angstrom (Hf-Hf, Hf-O, O-O): "
      + ", ".join(f"{x:.3f}" for x in s_high))
print("Test packing, constant Z weights, Q bins in 1/angstrom:")
for (lo, hi, st, so), share in zip(binned, shares):
    print(f"  Q {lo:.1f}-{hi:.1f}: S {st:.3f}, S_OO {so:.3f}, "
          f"w_OO*S_OO {w[2] * so:.4f}, share {100 * share:.2f} %")
print(f"Neon form-factor check, largest gap: {neon_error:.4f} electrons")
print("Free-atom form factors (electrons), Q in 1/angstrom:")
for q, fh, fo, woo in table:
    print(f"  Q {q:4.1f}: f_Hf {fh:.2f}, f_O {fo:.3f}, "
          f"w_OO {100 * woo:.2f} %")
print(f"w_OO change at Q = 4 1/angstrom if f_Hf drops by 1 electron: "
      f"{100 * w4_shift:.3f} percentage points")
print(f"w_OO at Q = 0, full ions Hf4+ and O2-: "
      f"{100 * fz_weights(Z_HF - 4, Z_O + 2)[2]:.2f} %")
print(f"w_OO for HfO1.9, atomic-number weights: "
      f"{100 * fz_weights(Z_HF, Z_O, 1.9)[2]:.2f} %")
print(f"w_OO with trial dispersion shift of -5 electrons on Hf: "
      f"{100 * fz_weights(Z_HF - 5, Z_O)[2]:.2f} %")
print("OK")
```

It prints:

```
Atomic numbers: Hf 72, O 8
Mean scattering weight: 29.3333 electrons/atom
Weight Hf-Hf: 81/121 = 66.942 %; recovered from amplitudes 66.942 %
Weight Hf-O: 36/121 = 29.752 %; recovered from amplitudes 29.752 %
Weight O-O: 4/121 = 3.306 %; recovered from amplitudes 3.306 %
O-O share of ordered pairs, large sample: 44.44 %
Change in S for 0.3 change in S_OO: 0.0099
Packing: 64 Hf, 128 O, box edge 13.389 angstrom
Number density: 0.080 atoms/angstrom^3
Mass density: 9.32 g/cm^3
Number of Q vectors in the weight test: 1871
Largest weight error: 4.4e-16
Mean partials near Q = 40 1/angstrom (Hf-Hf, Hf-O, O-O): 1.043, 1.048, 0.940
Test packing, constant Z weights, Q bins in 1/angstrom:
  Q 1.0-1.5: S -0.689, S_OO -0.254, w_OO*S_OO -0.0084, share 1.22 %
  Q 1.5-2.0: S 0.426, S_OO 0.045, w_OO*S_OO 0.0015, share 0.35 %
  Q 2.0-2.5: S 2.003, S_OO 0.613, w_OO*S_OO 0.0203, share 1.01 %
  Q 2.5-3.0: S 1.041, S_OO 1.580, w_OO*S_OO 0.0522, share 5.01 %
  Q 3.0-3.5: S 0.556, S_OO 1.695, w_OO*S_OO 0.0560, share 10.07 %
  Q 3.5-4.0: S 0.911, S_OO 0.709, w_OO*S_OO 0.0234, share 2.57 %
  Q 4.0-4.5: S 1.575, S_OO 0.530, w_OO*S_OO 0.0175, share 1.11 %
Neon form-factor check, largest gap: 0.0035 electrons
Free-atom form factors (electrons), Q in 1/angstrom:
  Q  0.0: f_Hf 72.00, f_O 8.000, w_OO 3.31 %
  Q  1.0: f_Hf 68.95, f_O 7.471, w_OO 3.17 %
  Q  2.0: f_Hf 63.46, f_O 6.245, w_OO 2.70 %
  Q  4.0: f_Hf 52.51, f_O 3.817, w_OO 1.61 %
  Q  8.0: f_Hf 35.67, f_O 1.856, w_OO 0.89 %
  Q 12.0: f_Hf 25.12, f_O 1.410, w_OO 1.02 %
  Q 16.0: f_Hf 19.00, f_O 1.155, w_OO 1.17 %
w_OO change at Q = 4 1/angstrom if f_Hf drops by 1 electron: 0.055 percentage points
w_OO at Q = 0, full ions Hf4+ and O2-: 5.17 %
w_OO for HfO1.9, atomic-number weights: 3.04 %
w_OO with trial dispersion shift of -5 electrons on Hf: 3.72 %
OK
```
